# Molecular transmission of a short tube: error of a common interpolation: verification in Python

```python
# Result under test: for free molecular flow through a cylindrical hole with
# length L equal to diameter d, the transmission probability W is 0.514, and
# the interpolation 1/(1 + 3L/(4d)) exceeds it by about 11 percent.
# Lengths in the geometric part are in units of the hole radius (d = 2).
# F(z): disc-to-disc flight probability at distance z.
# G(z): probability that a wall molecule crosses a disc at axial distance z.
# K(z): wall-to-wall landing density per unit axial length.
# w(x): probability of final exit at the far end after leaving the wall at x.
# Wall re-emission follows the cosine law unless a test says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import minimize_scalar


def F(z):
    return 4 / (np.sqrt(z*z + 4) + z)**2


def G(z):
    return F(z) / np.sqrt(z*z + 4)


def K(z):
    h = np.sqrt(z*z + 4)
    return F(z) * (2*h + z) / h**3


def interpolation(ratio):
    return 1 / (1 + 0.75*ratio)


def solve_wall(length, loss=0.0, n=300):
    """Solve the wall balance; loss = removal probability per wall hit."""
    xi, wt = np.polynomial.legendre.leggauss(n)
    x = 0.5*length*(1 + xi)
    wt = 0.5*length*wt
    M = K(np.abs(x[:, None] - x[None, :])) * wt[None, :]
    # Subtract the value at the kernel cusp, where its integral is known.
    row_error = 1 - G(x) - G(length - x) - M.sum(axis=1)
    M[np.diag_indices(n)] += row_error
    w = np.linalg.solve(np.eye(n) - (1 - loss)*M, G(length - x))
    W = F(length) + (1 - loss)*2*np.sum(wt*G(x)*w)
    return W, x, w


def trace(count, length, mirror, seed):
    """Follow molecules in three dimensions; return W and mean path."""
    rng = np.random.default_rng(seed)
    x = np.sqrt(rng.random(count))
    y = np.zeros(count)
    z = np.zeros(count)
    c2 = 1 - rng.random(count)
    angle = 2*np.pi*rng.random(count)
    vx = np.sqrt(1 - c2)*np.cos(angle)
    vy = np.sqrt(1 - c2)*np.sin(angle)
    vz = np.sqrt(c2)
    passed, path = 0, 0.0
    while x.size:
        A = vx*vx + vy*vy
        b = x*vx + y*vy
        root = np.sqrt(np.maximum(b*b + A*(1 - x*x - y*y), 0))
        t = (-b + root)/A
        z_hit = z + vz*t
        far, near = z_hit >= length, z_hit <= 0
        leaving = far | near
        step = t.copy()
        end = np.where(far, length, 0.0)
        step[leaving] = (end[leaving] - z[leaving])/vz[leaving]
        passed += int(far.sum())
        path += float(step.sum())
        keep = ~leaving
        x, y = (x + vx*t)[keep], (y + vy*t)[keep]
        z, vx, vy, vz = z_hit[keep], vx[keep], vy[keep], vz[keep]
        radius = np.hypot(x, y)
        x, y = x/radius, y/radius
        m = x.size
        c2 = 1 - rng.random(m)
        c, s = np.sqrt(c2), np.sqrt(1 - c2)
        angle = 2*np.pi*rng.random(m)
        is_mirror = rng.random(m) < mirror
        dot = vx*x + vy*y
        new_x = -c*x - s*np.sin(angle)*y
        new_y = -c*y + s*np.sin(angle)*x
        vx = np.where(is_mirror, vx - 2*dot*x, new_x)
        vy = np.where(is_mirror, vy - 2*dot*y, new_y)
        vz = np.where(is_mirror, vz, s*np.cos(angle))
    return passed/count, path/count


# Geometric probabilities against integrals of the cosine law.
def disc_integrand(q, z):
    overlap = (2*np.arccos(q/2) - q/2*np.sqrt(4 - q*q))/np.pi
    return 2*q*z*z/(q*q + z*z)**2*overlap


def wall_integrand(angle, rho, z):
    X, Y = rho*np.cos(angle), rho*np.sin(angle)
    return 2*rho*(1 - X)*z/(np.pi*((1 - X)**2 + Y*Y + z*z)**2)


for z in (0.6, 1.0, 2.0):
    assert abs(quad(disc_integrand, 0, 2, args=(z,))[0] - F(z)) < 1e-7
    g_direct = dblquad(wall_integrand, 0, 1, 0, np.pi, args=(z,))[0]
    assert abs(g_direct - G(z)) < 1e-6
    k_direct = quad(lambda p: 2*(1 - np.cos(p))**2
                    / (np.pi*(2*(1 - np.cos(p)) + z*z)**2), 0, np.pi)[0]
    assert abs(k_direct - K(z)) < 1e-7

# Accurate solution, its convergence, its symmetry, and particle tracing.
L = 2.0
W, x, w = solve_wall(L, n=400)
W_coarse = solve_wall(L, n=200)[0]
assert abs(W - W_coarse) < 1e-6
assert np.max(np.abs(w + w[::-1] - 1)) < 1e-9
count = 1000000
W_trace, mean_path = trace(count, L, 0.0, 11)
trace_error = np.sqrt(W_trace*(1 - W_trace)/count)
assert abs(W_trace - W) < 4*trace_error
assert abs(mean_path/(2*L) - 1) < 0.01

# Identity for the linear trial function t = x - L/2.
for point in (0.4, 1.3, 1.8):
    integral = quad(lambda y: K(abs(point - y))*(y - L/2), 0, L,
                    points=[point])[0]
    left = point - L/2 - integral
    g_point = (G(L - point) - G(point))/2
    right = L*g_point + (F(L - point) - F(point))/2
    assert abs(left - right) < 1e-8

# Monotonic ratio r and the resulting two-sided bounds.
s = np.linspace(0.02, 1, 200)
r = (F(1 - s) - F(1 + s))/(G(1 - s) - G(1 + s))
assert np.all(np.diff(r) > 0)


def minus_K_slope(z):
    return 12/(z*z + 4)**2.5


assert abs((K(0.999) - K(1.001))/0.002 - minus_K_slope(1.0)) < 1e-6
second_ratio = (2*(K(1 - s) - K(1 + s))
                / (minus_K_slope(1 - s) - minus_K_slope(1 + s)))
assert np.all(second_ratio >= 2 - 1e-9)
r_centre = 2*G(1.0)/K(1.0)
r_end = (F(0.0) - F(L))/(G(0.0) - G(L))
slope_high, slope_low = 1/(L + r_centre), 1/(L + r_end)
upper = x > 1.05
slope_found = (w[upper] - 0.5)/(x[upper] - 1)
assert slope_found.min() > slope_low - 1e-5
assert slope_found.max() < slope_high + 1e-5
F_area = L**3/6 + L - ((L*L + 4)**1.5 - 8)/6
gt = L/4*(1 + F(L)) - F_area/2
gt_direct = quad(lambda v: (G(L - v) - G(v))/2*(v - L/2), 0, L)[0]
assert abs(gt - gt_direct) < 1e-9
half_sum = (1 + F(L))/2
W_low = half_sum - 2*slope_high*gt
W_high = half_sum - 2*slope_low*gt
assert W_low < W < W_high

# Variational upper bound from the same linear trial function.
root_area = L*(2*L*L + 4)*np.sqrt(L*L + 4)/8 - 2*np.arcsinh(L/2)
F_moment = L**4/8 + L*L/2 - root_area/2
denominator = L*gt - (F_moment - L/2*F_area)
slope_best = gt/denominator
W_var = half_sum - 2*gt**2/denominator
assert W < W_var + 1e-6 and abs(W_var - W) < 1e-4

# The claimed comparison.
W_int = interpolation(1.0)
excess = W_int/W - 1
excess_low, excess_high = W_int/W_high - 1, W_int/W_low - 1
assert abs(W - 0.514) < 0.0005
assert 0.105 < excess_low < excess < excess_high < 0.115

# Short and long tubes; ratio means L/d.
short_ratio = 0.01
short_slope = (1 - solve_wall(2*short_ratio)[0])/short_ratio
int_slope = (1 - interpolation(short_ratio))/short_ratio
assert abs(short_slope - 1) < 0.02 and abs(int_slope - 0.75) < 0.01
moment = 4*quad(lambda u: u*G(u), 0, np.inf)[0]
assert abs(moment - 8/3) < 1e-6
long_W = {q: solve_wall(2*q, n=1000)[0] for q in (10, 50, 200)}
long_fraction = [long_W[q]*0.75*q for q in (10, 50, 200)]
assert long_fraction[0] < long_fraction[1] < long_fraction[2] < 1
assert 1 - long_fraction[2] < 0.03
worst = minimize_scalar(
    lambda q: -interpolation(q)/solve_wall(2*q, n=160)[0],
    bounds=(0.3, 6), method='bounded', options={'xatol': 1e-3})
worst_excess = -worst.fun - 1
assert worst_excess >= excess - 1e-5

# Ammonia in a through-hole during AlN deposition; rough typical inputs.
d_nm, L_nm, pressure_torr, temperature = 100.0, 100.0, 0.1, 600.0
molar_mass, molecule_nm, film_nm = 17.031, 0.4, 5.0
pressure = pressure_torr*const.torr
mass = molar_mass*1e-3/const.N_A
kT = const.k*temperature
flux = pressure/np.sqrt(2*np.pi*mass*kT)
area = np.pi*(d_nm*1e-9)**2/4
arrival = flux*area
free_path = kT/(np.sqrt(2)*np.pi*(molecule_nm*1e-9)**2*pressure)
collisions = 2*L_nm*1e-9/free_path
assert collisions < 0.01
W_loss1, W_loss10 = (solve_wall(L, loss=e)[0] for e in (0.01, 0.10))
W_mirror = trace(count, L, 0.10, 23)[0]
assert W_loss10 < W_loss1 < W < W_mirror
d_small = d_nm - molecule_nm
W_size = solve_wall(2*L_nm/d_small)[0]
size_change = (d_small/d_nm)**2*W_size/W - 1
d_film, L_film = d_nm - 2*film_nm, L_nm + 2*film_nm
W_film = solve_wall(2*L_film/d_film)[0]
film_change = (d_film/d_nm)**2*W_film/W - 1

print("Geometry in units of the radius: L = d =", L)
print(f"F(L), direct transmission: {F(L):.6f}")
print(f"G(L): {G(L):.6f};  G(1): {G(1.0):.6f};  K(1): {K(1.0):.6f}")
print(f"[1+F(L)]/2: {half_sum:.6f}")
print(f"Integral of F from 0 to L: {F_area:.6f} radius")
print(f"Integral of x F from 0 to L: {F_moment:.6f} radius^2")
print(f"Integral of g t: {gt:.6f} radius^2")
print(f"Integral of t(1-K)t: {denominator:.6f} radius^3")
print(f"r at centre, end: {r_centre:.6f}, {r_end:.6f} radius")
print(f"Slope bounds: {slope_low:.6f}, {slope_high:.6f} per radius")
print(f"Best trial slope: {slope_best:.6f} per radius")
print(f"Bounds on W: {W_low:.5f}, {W_high:.5f}")
print(f"Variational upper bound on W: {W_var:.6f}")
print(f"W from wall equation: {W:.6f}")
print(f"W from tracing: {W_trace:.4f} +/- {trace_error:.4f}")
print(f"Interpolation at L=d: {W_int:.6f}")
print(f"Excess over W: {100*excess:.2f} percent")
print(f"Bounds on excess: {100*excess_low:.2f}, "
      f"{100*excess_high:.2f} percent")
print(f"1/W: {1/W:.4f};  1/interpolation: {1/W_int:.4f}")
print(f"(1-W)/(L/d) at L/d={short_ratio}: {short_slope:.4f}")
print(f"Same for interpolation: {int_slope:.4f}")
for q, fraction in zip((10, 50, 200), long_fraction):
    print(f"W/(4d/3L) at L/d={q}: {fraction:.4f}")
for q in (0.1, 0.5, 2.0, 5.0, 10.0, 50.0):
    value = solve_wall(2*q, n=500)[0]
    approx = interpolation(q)
    print(f"L/d={q:g}: W={value:.5f}, interpolation={approx:.5f}, "
          f"excess={100*(approx/value - 1):.2f} percent")
print(f"Largest excess: {100*worst_excess:.2f} percent "
      f"at L/d={worst.x:.2f}")
print(f"Hole d, L: {d_nm:.0f}, {L_nm:.0f} nm")
print(f"NH3 pressure: {pressure_torr} Torr; T: {temperature:.0f} K")
print(f"Molar mass: {molar_mass} g/mol; diameter: {molecule_nm} nm")
print(f"Impingement flux: {flux*1e-18:.4e} nm^-2 s^-1")
print(f"Arrivals at mouth: {arrival:.4e} s^-1")
print(f"Transmitted, accurate W: {arrival*W:.4e} s^-1")
print(f"Transmitted, interpolation: {arrival*W_int:.4e} s^-1")
print(f"Mean free path: {free_path*1e9:.3e} nm")
print(f"Traced mean path / L: {mean_path/L:.3f}")
print(f"Gas collisions per entering molecule: {collisions:.2e}")
print(f"W with 1, 10 percent wall loss: {W_loss1:.4f}, {W_loss10:.4f}")
print(f"W with 10 percent mirror reflection: {W_mirror:.3f}")
print(f"Rate change, molecular size: {100*size_change:.2f} percent")
print(f"Film: {film_nm} nm; new d, L: {d_film:.0f}, {L_film:.0f} nm")
print(f"W with film: {W_film:.4f}; rate change: "
      f"{100*film_change:.1f} percent")
print("OK")
```

Output:

```
Geometry in units of the radius: L = d = 2.0
F(L), direct transmission: 0.171573
G(L): 0.060660;  G(1): 0.170820;  K(1): 0.186950
[1+F(L)]/2: 0.585786
Integral of F from 0 to L: 0.895431 radius
Integral of x F from 0 to L: 0.638733 radius^2
Integral of g t: 0.138071 radius^2
Integral of t(1-K)t: 0.532840 radius^3
r at centre, end: 1.827440, 1.885618 radius
Slope bounds: 0.257359, 0.261271 per radius
Best trial slope: 0.259123 per radius
Bounds on W: 0.51364, 0.51472
Variational upper bound on W: 0.514232
W from wall equation: 0.514231
W from tracing: 0.5141 +/- 0.0005
Interpolation at L=d: 0.571429
Excess over W: 11.12 percent
Bounds on excess: 11.02, 11.25 percent
1/W: 1.9447;  1/interpolation: 1.7500
(1-W)/(L/d) at L/d=0.01: 0.9901
Same for interpolation: 0.7444
W/(4d/3L) at L/d=10: 0.8199
W/(4d/3L) at L/d=50: 0.9479
W/(4d/3L) at L/d=200: 0.9838
L/d=0.1: W=0.90922, interpolation=0.93023, excess=2.31 percent
L/d=0.5: W=0.67198, interpolation=0.72727, excess=8.23 percent
L/d=2: W=0.35657, interpolation=0.40000, excess=12.18 percent
L/d=5: W=0.19094, interpolation=0.21053, excess=10.26 percent
L/d=10: W=0.10932, interpolation=0.11765, excess=7.62 percent
L/d=50: W=0.02528, interpolation=0.02597, excess=2.76 percent
Largest excess: 12.18 percent at L/d=1.92
Hole d, L: 100, 100 nm
NH3 pressure: 0.1 Torr; T: 600 K
Molar mass: 17.031 g/mol; diameter: 0.4 nm
Impingement flux: 3.4750e+05 nm^-2 s^-1
Arrivals at mouth: 2.7292e+09 s^-1
Transmitted, accurate W: 1.4035e+09 s^-1
Transmitted, interpolation: 1.5596e+09 s^-1
Mean free path: 8.741e+05 nm
Traced mean path / L: 1.999
Gas collisions per entering molecule: 2.29e-04
W with 1, 10 percent wall loss: 0.5053, 0.4355
W with 10 percent mirror reflection: 0.548
Rate change, molecular size: -0.98 percent
Film: 5.0 nm; new d, L: 90, 110 nm
W with film: 0.4672; rate change: -26.4 percent
OK
```
